# Ultrathin Oxide Growth on Silicon with a Linearly Rising Barrier

A silicon wafer carries an oxide film of thickness $x$ and is held in dry oxygen. Suppose that growth is limited by one thermally activated step, and that the barrier of this step depends on the thickness already grown:

$$E(x)=E_0+gx,\qquad g>0 .$$

The growth rate is

$$\frac{dx}{dt}=v_0\,e^{-E(x)/kT}. \tag{1}$$

Here $k$ is Boltzmann's constant, $T$ the temperature, and $v_0$ a prefactor with the unit of a speed. Temperature and oxygen pressure are constant, $v_0$ does not depend on $x$, the reverse reaction is neglected, and the film is uniform. At $t=0$ the thickness is $x_i$. Energies are in eV, lengths in nm and times in s.

The problem asks how such a film grows, how its growth curve reveals the barrier, and when the description fails.

## (a) What thickness matters to the rate?

**Question.** Write the rate in terms of its starting value $R_i$. Find the added thickness that lowers the rate by a factor $e$.

**Solution.** At the start,

$$R_i=v_0e^{-(E_0+gx_i)/kT}.$$

Split the barrier at a later thickness into its starting value and its increase:

$$E_0+gx=(E_0+gx_i)+g(x-x_i).$$

The exponential of a sum is a product, so equation (1) becomes

$$\frac{dx}{dt}=R_i\,e^{-g(x-x_i)/kT}=R_i\,e^{-(x-x_i)/L},\qquad L=\frac{kT}{g}. \tag{2}$$

An added thickness $L$ raises the barrier by $gL=kT$ and divides the rate by $e$. A steep barrier makes $L$ small: a little new oxide is then enough to slow the growth strongly.

## (b) Solve for the thickness

**Question.** Find $x(t)$.

**Solution.** Let $u=x-x_i$, so that $u(0)=0$ and $du/dt=dx/dt$. Multiply equation (2) by $e^{u/L}$ to separate the variables:

$$e^{u/L}\,du=R_i\,dt .$$

Integrate from the start to time $t$. The antiderivative of $e^{u/L}$ is $Le^{u/L}$, and the lower limit contributes $-L$:

$$L\left(e^{u/L}-1\right)=R_it .$$

Divide by $L$, add 1 and take the logarithm. With $\tau=L/R_i$,

$$x(t)=x_i+L\ln\left(1+\frac{t}{\tau}\right). \tag{3}$$

To check this, differentiate:

$$\frac{dx}{dt}=L\,\frac{1/\tau}{1+t/\tau}=\frac{L}{t+\tau}. \tag{4}$$

Equation (3) also gives $e^{-u/L}=1/(1+t/\tau)$. The right side of equation (2) is therefore $R_i/(1+t/\tau)=R_i\tau/(t+\tau)=L/(t+\tau)$, in agreement with equation (4). At $t=0$ the logarithm vanishes and $x=x_i$, as required.

The time $\tau$ is how long the film would need to grow by $L$ if it kept its starting rate.

## (c) Early and late growth

**Question.** Find the two limits of equation (3). How much does the film gain between $t$ and $et$, and how late must $t$ be for this gain to be constant?

**Solution.** For $t\ll\tau$, use $\ln(1+z)\approx z$:

$$x-x_i\approx L\frac{t}{\tau}=R_it .$$

The barrier has hardly changed, so growth is linear. For $t\gg\tau$, the 1 in the logarithm can be dropped:

$$x-x_i\approx L\ln\frac{t}{\tau}.$$

Growth is now logarithmic. For the gain over one e-fold of time, subtract equation (3) at the two times:

$$\Delta x=L\ln\frac{1+et/\tau}{1+t/\tau}.$$

Take $et/\tau$ out of the numerator and $t/\tau$ out of the denominator. Their ratio is $e$, whose logarithm is 1:

$$\Delta x=L\left[1+\ln\left(1+\frac{\tau}{et}\right)-\ln\left(1+\frac{\tau}{t}\right)\right].$$

The second logarithm is larger than the first, so the gain lies below $L$ at every finite time. For $\tau/t\ll1$, expand both logarithms to first order:

$$\Delta x\approx L\left[1-\left(1-\frac1e\right)\frac{\tau}{t}\right]. \tag{5}$$

The late gain per e-fold is thus $L=kT/g$, with a relative error of about $0.63\,\tau/t$. A decade contains $\ln10$ e-folds, so the late gain per decade is $L\ln10$.

The constancy has a simple origin. By equation (4) the late rate is $L/t$. When the elapsed time is multiplied by a factor, the rate is divided by the same factor, and equal time ratios give equal gains.

## (d) A film at 873 K

**Question.** Take $T=873$ K, $E_0=1.0$ eV, $g=0.5$ eV/nm, $v_0=10^6$ nm/s and $x_i=0.5$ nm. Find $L$, $\tau$ and the growth over the first 10 000 s.

**Solution.** The thermal energy is $kT=0.07523$ eV, so

$$L=\frac{0.07523}{0.5}=0.1505\ \text{nm},\qquad L\ln10=0.346\ \text{nm}.$$

The starting barrier is $1.0+0.5\times0.5=1.25$ eV. Then

$$R_i=10^6\,e^{-1.25/0.07523}=0.0608\ \text{nm/s},\qquad \tau=\frac{0.1505}{0.0608}\approx2.48\ \text{s}.$$

At 1000 s, equation (3) gives

$$x=0.5+0.1505\,\ln\left(1+\frac{1000}{2.475}\right)\approx1.40\ \text{nm}.$$

Numerical integration of equation (1) gives these values:

| $t$ (s) | $x$ (nm) | rate (nm/s) | gain to $et$ (nm) |
|---:|---:|---:|---:|
| 10 | 0.743 | $1.21\times10^{-2}$ | 0.1303 |
| 100 | 1.060 | $1.47\times10^{-3}$ | 0.1481 |
| 1000 | 1.403 | $1.50\times10^{-4}$ | 0.1502 |
| 10 000 | 1.749 | $1.50\times10^{-5}$ | 0.1504 |

At 10 s the gain is still 13% below $L$, because $t$ is only four times $\tau$. At 1000 s the shortfall is about 0.2%. Dividing the relative shortfall at 1000 s by $\tau/t$ gives 0.6311, against $1-1/e=0.6321$ from equation (5). The small difference is the next term of the expansion, which lowers the coefficient by $\tfrac12(1-e^{-2})\tau/t\approx0.001$.

From 1000 s to 10 000 s the film gains 0.346 nm, the predicted gain per decade.

## (e) What does the late film remember?

**Question.** Express the late thickness through $E_0$, $g$ and $v_0$. How does it depend on the starting film, the prefactor and the temperature?

**Solution.** Since $1/\tau=R_i/L$, the late law reads

$$x\approx x_i+L\ln\frac{R_it}{L}.$$

Insert $R_i$. The logarithm of its exponential factor is $-(E_0+gx_i)/kT$, and multiplication by $L=kT/g$ turns this into $-E_0/g-x_i$:

$$x\approx x_i+L\ln\frac{v_0t}{L}-\frac{E_0}{g}-x_i .$$

The starting thickness cancels:

$$x\approx\frac1g\left[kT\ln\frac{v_0t}{L}-E_0\right]. \tag{6}$$

Equivalently, the barrier reached at time $t$ is

$$E(x)\approx kT\ln\frac{v_0t}{L}.$$

The film grows until its barrier is so high that the next thickness $L$ takes a time comparable with the time already spent.

What equation (6) leaves out is $L\ln(1+\tau/t)\approx L\tau/t$. At 1000 s the equation gives 1.4030 nm, while integration gives 1.4033 nm from a start at 0.5 nm and 1.4031 nm from a start at 0.3 nm. The initial difference of 0.2 nm has almost vanished. The thinner film merely needed a short extra time, under 2 s, to reach 0.5 nm, and after 1000 s such a delay hardly counts.

The prefactor and the time enter as the product $v_0t$. Doubling $v_0$ therefore has the same late effect as doubling the time: it adds $L\ln2\approx0.10$ nm.

Temperature acts in two ways. With $g$ fixed, the gain per e-fold is proportional to $T$. At 973 K integration gives 0.1677 nm, which is larger than the 873 K value by the ratio $973/873$. The thickness at a fixed late time changes as well. Write $L=kT/g$ inside the logarithm of equation (6) and differentiate with $E_0$, $g$, $v_0$ and $t$ fixed. The product rule gives

$$\frac{\partial x}{\partial T}\approx\frac{k}{g}\left[\ln\frac{v_0t}{L}-1\right],$$

where the $-1$ comes from the $T$ inside the logarithm. At 1000 s and 873 K the logarithm is 22.6, and $k/g=L/T=1.72\times10^{-4}$ nm/K. The result is about 0.0037 nm/K, so an error of 10 K in the wafer temperature shifts the thickness by roughly 0.04 nm.

## (f) Can the barrier be read from a growth curve?

**Question.** What is the gain per e-fold if the barrier is not linear? Does a logarithmic curve prove that the barrier rises?

**Solution.** For a general rising barrier, equation (1) gives the time needed to reach $x$:

$$t=\frac1{v_0}\int_{x_i}^{x}e^{E(x')/kT}\,dx' .$$

Suppose that the slope $E'(x)$ changes little while the barrier rises by a few $kT$. A barrier that levels off no longer meets this condition once only a few $kT$ of its rise remain. At late times the integral then comes mostly from the region just below $x$, where the barrier lies within a few $kT$ of its final value, and one can set $E(x')\approx E(x)-E'(x)(x-x')$. The integral of the decaying exponential is then $kT/E'(x)$, and

$$t\approx\frac{kT}{E'(x)}\,\frac{e^{E(x)/kT}}{v_0}=\frac{kT}{E'(x)}\left(\frac{dx}{dt}\right)^{-1}.$$

Since $dx/d\ln t=t\,dx/dt$,

$$\frac{dx}{d\ln t}\approx\frac{kT}{E'(x)} .$$

Under this condition the growth curve gives an approximate value of the local slope of the barrier. A linear barrier gives a constant gain, whereas a barrier that steepens gives a shrinking one. For $E=E_0+hx^2$ with $h=0.25$ eV/nm² and the other parameters unchanged, integration gives 0.106 nm for the e-fold starting at 100 s, but 0.080 nm for the one starting at 10 000 s. At these two starting times the local slope $t\,dx/dt$ is 0.110 and 0.082 nm, against $kT/E'(x)=0.101$ and 0.078 nm, so the estimate is low by about 9% and 5%.

A logarithmic curve at one temperature does not settle the cause. Suppose that the prefactor also falls with thickness, as $v_0e^{-x/\ell}$. The exponents add, and equation (2) keeps its form with

$$\frac1L=\frac{g}{kT}+\frac1\ell .$$

With $g=0$ the growth would still be logarithmic, with $L=\ell$. Measurements at several temperatures separate the two causes if $g$ and $\ell$ do not themselves depend on temperature: the barrier makes $L$ proportional to $T$, while the falling prefactor leaves it constant. The signal is small, 11% between 873 K and 973 K, so the data must be free of the competing processes of part (g) at every temperature. The constant-rate path used there takes over after only about 3800 s at 973 K, and at 1000 s it already raises the gain by more than 20%, which would mimic a rising barrier.

## (g) When do other processes matter?

**Question.** First add a parallel path with a constant growth rate $r$. Then, separately, let oxygen have to diffuse through the film. How does each change the late gain?

**Solution: parallel path.** The logarithmic rate $L/t$ falls towards zero, so a constant rate must eventually win. With each path taken alone, the two rates are equal at

$$t_r=\frac Lr .$$

For the full growth law, add $r$ to equation (2) and set $y=e^{u/L}$. Then $dy/dt=(y/L)\,du/dt$, and

$$\frac{dy}{dt}=\frac{R_i+ry}{L},\qquad y(0)=1 .$$

The sum $y+R_i/r$ grows exponentially at the rate $r/L$, hence

$$y=e^{s}+\frac{R_i}{r}\left(e^{s}-1\right),\qquad s=\frac{rt}{L}=\frac{t}{t_r}.$$

For $t\gg\tau$ and $r\ll R_i$ the second term dominates. The gain from $t$ to $et$ is $L$ times the logarithm of the ratio of the two $y$ values:

$$\Delta x\approx L\ln\frac{e^{es}-1}{e^{s}-1}\approx L\left[1+\frac{e-1}{2}\,s\right].$$

The last form holds for $s\ll1$ and follows from $\ln(e^s-1)\approx\ln s+s/2$. Without a diffusion limit, the logarithmic regime is therefore a window, $\tau\ll t\ll t_r$.

Give the parallel path the same prefactor and a constant barrier of 2.0 eV. Then $r=2.85\times10^{-6}$ nm/s and

$$t_r=5.3\times10^4\ \text{s}\approx14.7\ \text{h}.$$

Without the parallel path, the rising barrier would reach 2.0 eV at this same time, at a thickness of 2.0 nm. Well before that, the slope is already affected. At 10 000 s, $s=0.189$, and the gain is 0.176 nm instead of 0.150 nm, an increase of 17%.

**Solution: diffusion in series.** Let $C_0$ be the oxygen concentration at the outer side of the oxide and $C$ that at the silicon. Assume a reaction rate proportional to $C$, so that $dx/dt=R(x)\,C/C_0$, where $R(x)$ is the rate without a diffusion limit. In a steady state the diffusion flux supplies this growth:

$$D\,\frac{C_0-C}{x}=N\frac{dx}{dt}.$$

Here $D$ is the diffusion constant and $N$ the number of oxygen molecules built into unit volume of oxide. Solve for $C/C_0=1-(Nx/DC_0)\,dx/dt$, insert this into the reaction rate, and divide by $R\,dx/dt$:

$$\frac{1}{dx/dt}=\frac1{R(x)}+\frac{2x}{B},\qquad B=\frac{2DC_0}{N}.$$

The left side is $dt/dx$. Integration over $x$ gives

$$t=\tau\left(e^{(x-x_i)/L}-1\right)+\frac{x^2-x_i^2}{B}.$$

Diffusion adds the last term to the time. Take $B=0.02$ nm²/s. At the starting thickness the diffusion term $2x/B$ is then 50 s/nm, against $1/R_i\approx16$ s/nm for the reaction, so diffusion limits the first growth. The reaction takes over as its rate falls, and $t\gg\tau$ alone does not ensure the simple logarithmic law: at 100 s the gain per e-fold is still about 20% above $L$. Integration gives $x=1.390$ nm at 1000 s, and the added time is

$$\frac{1.390^2-0.5^2}{0.02}\approx84\ \text{s}.$$

The film is 0.013 nm thinner than without diffusion. Yet its gain over the next e-fold is larger, 0.157 nm instead of 0.150 nm. The delay explains this. It takes 84 s out of the first 1000 s, but has grown only to about 107 s by 2718 s. The time left for the reaction therefore rises by a factor of about 2.85, more than $e$. At 10 000 s the delay is a small share of the time, and diffusion raises the gain by less than 1%.

With both effects present, the gain is 0.160 nm at 1000 s and 0.177 nm at 10 000 s. These values lie 6% and 18% above those of the simple model.

## (h) Does it matter that silicon oxidizes in layers?

**Question.** One silicon layer of the (100) face yields roughly $d=0.3$ nm of oxide, twice the length $L$. Does the continuous law survive?

**Solution.** Divide the interface into independent columns that grow in jumps of $d$. A column with $n$ completed jumps makes the next one at random, with a mean rate per unit time

$$k_n=\frac{v_0}{d}\,\exp\left[-\frac{E\left(x_i+(n+\tfrac12)d\right)}{kT}\right].$$

The barrier is taken at the middle of the layer. One layer more raises it by $gd$, so

$$k_{n+1}=k_n\,e^{-gd/kT}=\frac{k_n}{q},\qquad q=e^{d/L}.$$

All waiting times of a column that starts one layer higher are longer by the factor $q$. Its mean number of further jumps at time $qt$ thus equals that of the original column at time $t$. The original column reaches this higher start after its first jump, and at late times that first wait is a negligible part of $qt$. The mean thickness therefore obeys

$$x(qt)\approx x(t)+d .$$

The factor $q$ contains $\ln q=d/L$ e-folds. The average late gain per e-fold is $d/(d/L)=L$, as in the continuous law.

For the example $q=7.34$. Solving the rate equations for the column populations gives a gain of 0.2997 nm between 1000 s and 7344 s, against $d=0.3$ nm. Within this period the steps leave a ripple: for 25 starting times across it, the gain per e-fold lies between 0.144 and 0.156 nm, about 4% to either side of $L$. This small ripple belongs to independent columns with fully random waits. If a layer spreads sideways and completes at a more sharply defined time, the ripple is much larger. In the limit of a staircase the gain over one e-fold is either 0 or $d$. The gain of $d$ over the full factor $q$ remains.

The thickness itself is less certain than the slope. The layered film has a mean thickness of 1.33 nm at 1000 s, 0.07 nm below the continuous result. This offset depends on where in the layer the barrier is evaluated. Taking it at the beginning would multiply every rate by $e^{d/2L}$, which acts like a longer time and adds about $d/2=0.15$ nm.

## (i) How close is this to a real oxidation?

**Question.** Which results can be carried over to a furnace, and with what caution?

**Solution.** The example is set in the regime of dry thermal oxidation near 600 °C, with films of 1 to 2 nm. The 2.0 eV barrier is a rough value for the linear growth of thicker films in dry oxygen, and $B$ is a rough thick-film value carried down to a much thinner film. The values of $E_0$ and $g$ are model choices that make the rising barrier meet 2.0 eV at 2.0 nm; they are not measured properties of the interface. Which neglected process matters more depends on the time. At 1000 s it is diffusion, which alone raises the gain per e-fold by 5%, against 2% for the constant-rate path. At 10 000 s it is the constant-rate path, which alone raises the gain by 17%, against less than 1% for diffusion. This ranking holds for $B=0.02$ nm²/s. That value is also extrapolated from higher temperatures, and different fits carried down to 873 K can differ by an order of magnitude or more. With $B=0.002$ nm²/s, diffusion alone raises the gain by 60% at 1000 s and by 8% at 10 000 s. With $B$ near 0.0004 nm²/s it raises the gain by about half even at 10 000 s and outweighs the constant-rate path. A wafer is also heated over a finite time, so the clock does not start sharply at the final temperature.

A logarithmic fit to data is therefore useful for extracting $g$ if the data lie well inside the window $\tau\ll t\ll t_r$, diffusion delays are small, the prefactor does not depend on thickness (part (f)), and the range covers at least one full layer. If the fitted slope is $S=dx/d\ln t$, then $g=kT/S$. A fit to the e-fold starting at 10 000 s, with both neglected effects present, would give

$$g\approx\frac{0.0752}{0.177}\approx0.42\ \text{eV/nm}$$

instead of the true 0.50 eV/nm of the model. Even the best starting time, near 1500 s, leaves the gain about 6% above $L$ and gives $g\approx0.47$ eV/nm. The curve could still look nearly straight on a logarithmic time axis over so short a range, so the window has to be checked separately. The numerical output below collects the main values used here.

## Values computed for the example and the checks

```
temperature T = 873 K
barrier at zero thickness E0 = 1.00 eV
barrier slope g = 0.50 eV/nm
rate prefactor v0 = 1.0e+06 nm/s
starting thickness xi = 0.50 nm
thermal energy kT = 0.07523 eV
barrier at the start = 1.250 eV
starting rate Ri = 0.0608 nm/s
gain per e-fold L = kT/g = 0.1505 nm
gain per decade L ln 10 = 0.3464 nm
crossover time tau = 2.475 s
t = 10 s: x = 0.7434 nm, rate = 1.206e-02 nm/s, gain to e*t = 0.1303 nm
t = 100 s: x = 1.0602 nm, rate = 1.468e-03 nm/s, gain to e*t = 0.1481 nm
t = 1000 s: x = 1.4033 nm, rate = 1.501e-04 nm/s, gain to e*t = 0.1502 nm
t = 10000 s: x = 1.7495 nm, rate = 1.504e-05 nm/s, gain to e*t = 0.1504 nm
correction coefficient, integrated = 0.6311
correction coefficient, 1 - 1/e = 0.6321
barrier reached at 1000 s = 1.7017 eV
late formula for x at 1000 s = 1.4030 nm
x at 1000 s from a start at 0.3 nm = 1.4031 nm
late gain per e-fold at 973 K = 0.1677 nm
quadratic barrier E0 + h x^2, h = 0.25 eV/nm^2
  its gain from 100 s to e*100 s = 0.1057 nm
  its gain from 10000 s to e*10000 s = 0.0803 nm
constant-rate path: barrier = 2.0 eV
constant-rate path: rate r = 2.845e-06 nm/s
takeover time L/r = 5.288e+04 s = 14.7 h
thickness where E(x) = 2.0 eV: 2.00 nm
parabolic constant B = 0.020 nm^2/s
x at 1000 s with diffusion = 1.3902 nm
time added by diffusion up to there = 84.1 s
gain from 1000 s to e*t, parallel path: 0.1527 nm
gain from 1000 s to e*t, diffusion: 0.1574 nm
gain from 1000 s to e*t, both: 0.1598 nm
gain from 10000 s to e*t, parallel path: 0.1763 nm
gain from 10000 s to e*t, diffusion: 0.1516 nm
gain from 10000 s to e*t, both: 0.1774 nm
oxide per silicon layer d = 0.30 nm
time factor per layer exp(d/L) = 7.344
layered growth over that factor = 0.2997 nm
layered growth: x at 1000 s = 1.3319 nm
layered growth: smallest e-fold gain = 0.1443 nm
layered growth: largest e-fold gain = 0.1564 nm
```
